# Carbon Left Beyond Carbon Monoxide in Methane and Carbon Dioxide Feeds: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""Carbon left outside CO in a CH4/CO2 feed for diamond growth.

Result under test: for x mol CH4 and 1-x mol CO2, the carbon left outside CO
is max(0, 2x-1) mol when CO forms until carbon or oxygen runs out.
Independent roads: a linear program over product mixtures, and ideal-gas
chemical equilibrium, which does not presume that CO forms.

Symbols: lam = chemical potentials of C, O, H atoms divided by kT;
lnK = log of the mole fraction of a species when all lam are zero;
n = moles of each species per mole of feed.
Molecular data are rough rounded inputs: atomization energy from the
vibrational ground state (eV), symmetry number, rotational temperatures (K),
vibrational wavenumbers (1/cm), electronic degeneracy.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, linprog

K_EV = const.k / const.e
TORR = const.atm / 760.0
PRESSURE_TORR = 50.0
PRESSURE = PRESSURE_TORR * TORR
T_GAS = 2300.0
T_SUB = 1100.0

# name: (C, O, H, energy, symmetry, rotation, vibration, degeneracy)
DATA = {
    "H": (0, 0, 1, 0.0, 1, [], [], 2),
    "O": (0, 1, 0, 0.0, 1, [], [], 9),
    "H2": (0, 0, 2, 4.5, 2, [88.0], [4200], 1),
    "O2": (0, 2, 0, 5.1, 2, [2.1], [1600], 3),
    "OH": (0, 1, 1, 4.4, 1, [27.0], [3600], 4),
    "H2O": (0, 1, 2, 9.5, 2, [40.0, 21.0, 13.0], [3700, 3800, 1600], 1),
    "CO": (1, 1, 0, 11.1, 1, [2.8], [2100], 1),
    "CO2": (1, 2, 0, 16.6, 2, [0.56], [1300, 2300, 670, 670], 1),
    "CH3": (1, 0, 3, 12.5, 6, [13.8, 13.8, 6.9],
            [3000, 3200, 3200, 1400, 1400, 600], 2),
    "CH4": (1, 0, 4, 17.0, 12, [7.5, 7.5, 7.5],
            [2900] + [3000] * 3 + [1500] * 2 + [1300] * 3, 1),
    "C2H2": (2, 0, 2, 16.9, 2, [1.7],
             [3400, 3300, 2000, 610, 610, 730, 730], 1),
    "C2H4": (2, 0, 4, 23.1, 4, [7.0, 1.4, 1.2],
             [3000] * 4 + [1600, 1400, 1300, 1200, 1000, 950, 950, 830], 1),
}
NAMES = list(DATA)
INDEX = {name: i for i, name in enumerate(NAMES)}
ATOMS = np.array([DATA[s][:3] for s in NAMES], float)
HYDROCARBON = (ATOMS[:, 0] > 0) & (ATOMS[:, 1] == 0)
DIAMOND_ENERGY = 7.4     # eV per atom, rough
DEBYE_TEMPERATURE = 1900.0   # K, rough


def log_constants(temperature):
    """Log mole-fraction constants from molecular partition functions."""
    values = []
    for c, o, h, energy, sym, rot, vib, deg in DATA.values():
        mass = (12.011 * c + 15.999 * o + 1.008 * h) * const.atomic_mass
        q = (2 * np.pi * mass * const.k * temperature / const.h**2) ** 1.5
        q *= deg * const.k * temperature / PRESSURE
        if len(rot) == 1:
            q *= temperature / (sym * rot[0])
        elif len(rot) == 3:
            q *= np.sqrt(np.pi * temperature**3 / np.prod(rot)) / sym
        for wavenumber in vib:
            y = const.h * const.c * 100 * wavenumber / (const.k * temperature)
            q /= -np.expm1(-y)
        values.append(np.log(q) + energy / (K_EV * temperature))
    return np.array(values)


def diamond_potential(temperature, energy=DIAMOND_ENERGY):
    """Chemical potential of carbon in diamond over kT, Debye model."""
    y = DEBYE_TEMPERATURE / temperature
    integral = quad(lambda t: t**3 / np.expm1(t) if t > 0 else 0.0, 0, y)[0]
    thermal = 3 * np.log(-np.expm1(-y)) - 3 * integral / y**3
    return -energy / (K_EV * temperature) + thermal


def feed_atoms(x, extra_h2=0.0):
    """Sum the atoms of the feed molecules: order C, O, H."""
    return (x * ATOMS[INDEX["CH4"]] + (1 - x) * ATOMS[INDEX["CO2"]]
            + extra_h2 * ATOMS[INDEX["H2"]])


def balance_atoms(lnk, atoms, scale, lam, free):
    """Damped Newton search on a convex function for the atom balances."""
    def moles(v):
        return scale * np.exp(np.minimum(lnk + ATOMS @ v, 300.0))

    def objective(v):
        return moles(v).sum() - atoms[free] @ v[free]

    for _ in range(600):
        n = moles(lam)
        gradient = (ATOMS.T @ n - atoms)[free]
        if np.max(np.abs(gradient)) < 1e-10:
            return n, lam
        hessian = ((ATOMS.T * n) @ ATOMS)[np.ix_(free, free)]
        step = np.zeros(3)
        step[free] = -np.linalg.solve(hessian, gradient)
        step *= min(1.0, 5.0 / np.max(np.abs(step)))
        old, size = objective(lam), 1.0
        while objective(lam + size * step) > old + 1e-10 and size > 1e-9:
            size *= 0.5
        lam = lam + size * step
    raise RuntimeError("atom balance did not converge")


def equilibrium(x, lnk, extra_h2=0.0, solid=None):
    """Moles, atom potentials and solid carbon at the set pressure."""
    atoms = feed_atoms(x, extra_h2)
    lam = np.zeros(3)
    lam[2] = (np.log(0.4) - lnk[INDEX["H2"]]) / 2
    if solid is None:
        free = [0, 1, 2]
        lam[1] = np.log(0.01) - lnk[INDEX["H2O"]] - 2 * lam[2]
        lam[0] = np.log(0.4) - lnk[INDEX["CO"]] - lam[1]
    else:
        free = [1, 2]
        lam[0] = solid
        lam[1] = np.log(0.4) - lnk[INDEX["CO"]] - solid
    state = {"lam": lam}

    def excess(log_total):
        total = np.exp(log_total)
        n, state["lam"] = balance_atoms(lnk, atoms, total, state["lam"], free)
        state["n"] = n
        return np.log(n.sum() / total)

    root = brentq(excess, np.log(0.1 * atoms.sum()),
                  np.log(1.1 * atoms.sum()), xtol=1e-10)
    excess(root)
    n = state["n"]
    return n, state["lam"], atoms[0] - ATOMS[:, 0] @ n


def free_carbon(n):
    """Carbon atoms held in oxygen-free molecules."""
    return ATOMS[HYDROCARBON, 0] @ n[HYDROCARBON]


def rule(x):
    return max(0.0, 2 * x - 1)


def reaction_energies(changes, temperature):
    """Enthalpy, T times entropy, and Gibbs energy in eV at set pressure."""
    nu = np.zeros(len(NAMES))
    for name, number in changes.items():
        nu[INDEX[name]] = number
    assert np.allclose(ATOMS.T @ nu, 0)
    gibbs = -K_EV * temperature * (nu @ log_constants(temperature))
    d = 0.5
    slope = nu @ (log_constants(temperature + d)
                  - log_constants(temperature - d)) / (2 * d)
    enthalpy = K_EV * temperature**2 * slope
    return enthalpy, enthalpy - gibbs, gibbs


# Maximum CO among all atom-conserving mixtures.
cost = np.zeros(len(NAMES))
cost[INDEX["CO"]] = -1
for x in np.linspace(0.05, 0.95, 19):
    best = linprog(cost, A_eq=ATOMS.T, b_eq=feed_atoms(x), method="highs")
    assert best.success
    assert abs(feed_atoms(x)[0] + best.fun - rule(x)) < 1e-8

# Hot-gas equilibrium against the counting rule.
lnk_hot = log_constants(T_GAS)
feeds = [0.30, 0.45, 0.48, 0.50, 0.52, 0.60, 0.80]
hot = {x: equilibrium(x, lnk_hot)[0] for x in feeds}
for x in feeds:
    assert abs(free_carbon(hot[x]) - rule(x)) < 2e-3
    diluted = equilibrium(x, lnk_hot, extra_h2=5.0)[0]
    assert abs(free_carbon(diluted) - rule(x)) < 5e-3


def gibbs_total(n):
    positive = n > 0
    m = n[positive]
    return np.sum(m * (np.log(m / n.sum()) - lnk_hot[positive]))


# The solution must have lower Gibbs energy than other allowed mixtures.
rng = np.random.default_rng(4)
for _ in range(20):
    corner = linprog(rng.normal(size=len(NAMES)), A_eq=ATOMS.T,
                     b_eq=feed_atoms(0.52), method="highs")
    assert corner.success
    trial = 0.99 * hot[0.52] + 0.01 * np.maximum(corner.x, 0)
    assert gibbs_total(trial) > gibbs_total(hot[0.52])

# Rough molecular energies must not decide the answer.
is_molecule = ATOMS.sum(axis=1) > 1
worst_shift = 0.0
for _ in range(8):
    shift = rng.uniform(-0.1, 0.1, len(NAMES)) * is_molecule
    changed = lnk_hot + shift / (K_EV * T_GAS)
    for x in (0.45, 0.50, 0.52):
        error = abs(free_carbon(equilibrium(x, changed)[0]) - rule(x))
        worst_shift = max(worst_shift, error)
assert worst_shift < 5e-3

# Reforming is uphill in enthalpy and driven by entropy in hot gas.
reforming = {"CH4": -1, "CO2": -1, "CO": 2, "H2": 2}
exchange = {"H2O": -1, "C2H2": -0.5, "CO": 1, "H2": 1.5}
ref_h, ref_ts, ref_g = reaction_energies(reforming, T_GAS)
exc_h, exc_ts, exc_g = reaction_energies(exchange, T_GAS)
assert ref_h > 0 and ref_g < 0 and exc_g < 0
crossover = brentq(lambda t: reaction_energies(reforming, t)[2], 400, 2000)

# Cooling at equal flows, with solid carbon not allowed.
cooling = []
for temperature in (700.0, 900.0, 1100.0, 1500.0, 2300.0):
    n = equilibrium(0.5, log_constants(temperature))[0]
    cooling.append((temperature, n[INDEX["CO"]] / feed_atoms(0.5)[1],
                    free_carbon(n)))
assert cooling[0][2] > 0.1 and cooling[-1][2] < 2e-3

# Diamond in equilibrium with gas at the substrate temperature.
lnk_sub = log_constants(T_SUB)
mu_diamond = diamond_potential(T_SUB)


def log_activity(x):
    return equilibrium(x, lnk_sub)[1][0] - mu_diamond


threshold_sub = brentq(log_activity, 0.35, 0.60, xtol=1e-7)
assert abs(threshold_sub - 0.5) < 0.02
solid_equal = equilibrium(0.5, lnk_sub, solid=mu_diamond)[2]
solid_example = equilibrium(0.52, lnk_sub, solid=mu_diamond)[2]
solid_range = [equilibrium(0.5, lnk_sub, solid=diamond_potential(
    T_SUB, DIAMOND_ENERGY + change))[2] for change in (-0.1, 0.1)]
assert 0 < solid_range[0] < solid_equal < solid_range[1]

# Worked reactor example.
total_flow = 100.0
methane, dioxide = 52.0, 48.0
x_example = methane / total_flow
surplus = total_flow * rule(x_example)
flow_error = 0.01 * (methane + dioxide)
atoms_per_cm3 = const.atm / (const.k * const.zero_Celsius) * 1e-6
carbon_rate = surplus * atoms_per_cm3 / 60
diameter_mm, lattice_nm = 50.0, 0.357
area_cm2 = np.pi * (diameter_mm / 20) ** 2
diamond_density = 8 / (lattice_nm * 1e-7) ** 3
growth = carbon_rate * 3600 / (diamond_density * area_cm2) * 1e4
bypass = 0.05
bypass_carbon = bypass * 0.5 * total_flow
n_ex = hot[0.52]
oxygen_share = n_ex[INDEX["CO"]] / feed_atoms(0.52)[1]
assert oxygen_share > 0.99

print(f"Feed: CH4 {methane:.0f}, CO2 {dioxide:.0f} sccm")
print(f"Pressure: {PRESSURE_TORR:.0f} Torr")
print(f"Gas, substrate temperature: {T_GAS:.0f}, {T_SUB:.0f} K")
print(f"Feed atoms C, O, H per feed molecule: {feed_atoms(0.52)}")
print(f"Surplus carbon by counting: {surplus:.2f} sccm of C atoms")
print(f"Surplus error, 1% opposite flow errors: {flow_error:.2f} sccm")
print(f"Surplus carbon rate: {carbon_rate:.3e} atoms/s")
print(f"Substrate diameter: {diameter_mm:.0f} mm; area {area_cm2:.2f} cm2")
print(f"Diamond lattice constant (rough): {lattice_nm:.3f} nm")
print(f"Diamond atom density: {diamond_density:.3e} cm^-3")
print(f"Growth ceiling, all surplus used: {growth:.2f} um/h")
print("Hot gas: CH4 share, rule, hydrocarbon C, CO, H2O (mol/mol feed)")
for x in feeds:
    n = hot[x]
    print(f"  {x:.2f}  {rule(x):.3f}  {free_carbon(n):.3e}"
          f"  {n[INDEX['CO']]:.4f}  {n[INDEX['H2O']]:.3e}")
print(f"Example: share of oxygen in CO {100 * oxygen_share:.3f} %")
print(f"Example: C2H2 flow {100 * n_ex[INDEX['C2H2']]:.3f} sccm")
print(f"Worst rule error, energies moved <=0.1 eV: {worst_shift:.2e} mol/mol")
print("Reaction energies at gas temperature and 50 Torr each species:")
print(f"  CH4+CO2->2CO+2H2: dH {ref_h:.2f}, TdS {ref_ts:.2f},"
      f" dG {ref_g:.2f} eV")
print(f"  H2O+C2H2/2->CO+3H2/2: dH {exc_h:.2f}, TdS {exc_ts:.2f},"
      f" dG {exc_g:.2f} eV")
print(f"Reforming dG changes sign at {crossover:.0f} K")
print("Equal flows, gas only: T (K), O share in CO, hydrocarbon C (mol/mol)")
for temperature, share, carbon in cooling:
    print(f"  {temperature:.0f}  {share:.4f}  {carbon:.3e}")
print("Neglected effects:")
print(f"  Equal flows, hot gas: {100 * free_carbon(hot[0.50]):.4f} sccm C")
print(f"  Diamond threshold at substrate: CH4 share {threshold_sub:.4f}")
print(f"  Equilibrium diamond, equal flows: {100 * solid_equal:.2f} sccm C")
print(f"  Same, diamond energy -/+0.1 eV: {100 * solid_range[0]:.2f},"
      f" {100 * solid_range[1]:.2f} sccm C")
print(f"  Equilibrium diamond, example: {100 * solid_example:.2f} sccm C")
print(f"  {100 * bypass:.0f}% unreacted equal feed:"
      f" {bypass_carbon:.2f} sccm C in CH4")
print("verified")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 236, in <module>
    assert 0 < solid_range[0] < solid_equal < solid_range[1]
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The failed chain required diamond to form at equal flows even when its assumed energy was lowered by 0.1 eV. The computed amount of solid, which is the feed's carbon minus the carbon held in the gas, must rise with diamond energy, so only its positivity could fail: the program had imposed contact with diamond on gas too poor in carbon to sustain it, giving a negative amount of solid. Now diamond forms only if the gas alone is supersaturated, and otherwise the deposit is zero. The strict ordering therefore becomes one that allows zero deposits; new tests require the saturation and atom-balance criteria to agree, and the example's deposit to lie within 0.02 mol per mole of feed of the counting rule, an allowance for residual gases.

Diff:

```diff
@@ -109,5 +109,9 @@
 
 def equilibrium(x, lnk, extra_h2=0.0, solid=None):
-    """Moles, atom potentials and solid carbon at the set pressure."""
+    """Moles, atom potentials and carbon not held in gas at set pressure.
+
+    With a solid potential given, the gas is held at that carbon potential;
+    a negative remainder means that the feed cannot sustain the solid.
+    """
     atoms = feed_atoms(x, extra_h2)
     lam = np.zeros(3)
@@ -221,18 +225,30 @@
 # Diamond in equilibrium with gas at the substrate temperature.
 lnk_sub = log_constants(T_SUB)
-mu_diamond = diamond_potential(T_SUB)
-
-
-def log_activity(x):
-    return equilibrium(x, lnk_sub)[1][0] - mu_diamond
+
+
+def log_activity(x, energy=DIAMOND_ENERGY):
+    """Log carbon activity of solid-free gas relative to diamond."""
+    return (equilibrium(x, lnk_sub)[1][0]
+            - diamond_potential(T_SUB, energy))
+
+
+def deposit(x, energy=DIAMOND_ENERGY):
+    """Equilibrium diamond per mole of feed; zero if undersaturated."""
+    saturation = log_activity(x, energy)
+    remainder = equilibrium(x, lnk_sub,
+                            solid=diamond_potential(T_SUB, energy))[2]
+    assert (saturation > 0) == (remainder > 0)
+    return remainder if saturation > 0 else 0.0
 
 
 threshold_sub = brentq(log_activity, 0.35, 0.60, xtol=1e-7)
 assert abs(threshold_sub - 0.5) < 0.02
-solid_equal = equilibrium(0.5, lnk_sub, solid=mu_diamond)[2]
-solid_example = equilibrium(0.52, lnk_sub, solid=mu_diamond)[2]
-solid_range = [equilibrium(0.5, lnk_sub, solid=diamond_potential(
-    T_SUB, DIAMOND_ENERGY + change))[2] for change in (-0.1, 0.1)]
-assert 0 < solid_range[0] < solid_equal < solid_range[1]
+activity_equal = np.exp(log_activity(0.5))
+solid_equal = deposit(0.5)
+solid_example = deposit(0.52)
+solid_range = [deposit(0.5, DIAMOND_ENERGY + change)
+               for change in (-0.1, 0.1)]
+assert solid_range[0] <= solid_equal <= solid_range[1]
+assert abs(solid_example - rule(0.52)) < 0.02
 
 # Worked reactor example.
@@ -284,4 +300,5 @@
 print("Neglected effects:")
 print(f"  Equal flows, hot gas: {100 * free_carbon(hot[0.50]):.4f} sccm C")
+print(f"  Carbon activity vs diamond, equal flows: {activity_equal:.2f}")
 print(f"  Diamond threshold at substrate: CH4 share {threshold_sub:.4f}")
 print(f"  Equilibrium diamond, equal flows: {100 * solid_equal:.2f} sccm C")
```

The mended program passes:

```
Feed: CH4 52, CO2 48 sccm
Pressure: 50 Torr
Gas, substrate temperature: 2300, 1100 K
Feed atoms C, O, H per feed molecule: [1.   0.96 2.08]
Surplus carbon by counting: 4.00 sccm of C atoms
Surplus error, 1% opposite flow errors: 1.00 sccm
Surplus carbon rate: 1.791e+18 atoms/s
Substrate diameter: 50 mm; area 19.63 cm2
Diamond lattice constant (rough): 0.357 nm
Diamond atom density: 1.758e+23 cm^-3
Growth ceiling, all surplus used: 18.68 um/h
Hot gas: CH4 share, rule, hydrocarbon C, CO, H2O (mol/mol feed)
  0.30  0.000  4.210e-12  0.8446  2.407e-01
  0.45  0.000  1.163e-10  0.9760  7.512e-02
  0.48  0.000  3.879e-10  0.9911  3.080e-02
  0.50  0.000  2.999e-05  1.0000  2.342e-05
  0.52  0.040  4.000e-02  0.9600  6.283e-07
  0.60  0.200  2.000e-01  0.8000  2.625e-07
  0.80  0.600  6.000e-01  0.4000  9.751e-08
Example: share of oxygen in CO 100.000 %
Example: C2H2 flow 1.999 sccm
Worst rule error, energies moved <=0.1 eV: 4.83e-05 mol/mol
Reaction energies at gas temperature and 50 Torr each species:
  CH4+CO2->2CO+2H2: dH 2.53, TdS 7.60, dG -5.07 eV
  H2O+C2H2/2->CO+3H2/2: dH 0.21, TdS 3.28, dG -3.07 eV
Reforming dG changes sign at 792 K
Equal flows, gas only: T (K), O share in CO, hydrocarbon C (mol/mol)
  700  0.2016  4.044e-01
  900  0.9184  4.377e-02
  1100  0.9960  2.388e-03
  1500  0.9999  8.558e-05
  2300  1.0000  2.999e-05
Neglected effects:
  Equal flows, hot gas: 0.0030 sccm C
  Carbon activity vs diamond, equal flows: 2.82
  Diamond threshold at substrate: CH4 share 0.4971
  Equilibrium diamond, equal flows: 0.58 sccm C
  Same, diamond energy -/+0.1 eV: 0.00, 1.83 sccm C
  Equilibrium diamond, example: 4.54 sccm C
  5% unreacted equal feed: 2.50 sccm C in CH4
verified
```
